# Internal field and barrier heights in a metal-semiconductor supercell with unequal contacts

## A case simple enough to see through

A periodic cell contains one metal slab and one undoped semiconductor slab of thickness \(L\). The semiconductor touches the metal at contact A, \(z=0\), and at contact B, \(z=L\). Let \(\Phi_A\) and \(\Phi_B\) be the electron barriers, that is, the conduction band edge \(E_C\) at the contact minus the Fermi level \(E_F\). Suppose for the moment that each contact is rigid: its barrier keeps its value whatever field is present.

The periodic metal has one Fermi level. The band edge must therefore start at \(E_F+\Phi_A\) and end at \(E_F+\Phi_B\). With no charge in between, it is a straight line of slope

\[
s=\frac{dE_C}{dz}=\frac{\Phi_B-\Phi_A}{L}.
\]

An electron has potential energy \(u=-e\phi\) with \(e>0\), so the electric field is \(F=-d\phi/dz=s/e\). A slope of 1 eV/nm is a field of 10 MV/cm. If \(\Phi_A>\Phi_B\), the field points from B to A and pushes electrons towards B.

The field is thus a consequence of periodicity and unequal barriers, and extending the line to its ends returns both barriers. Real contacts are not rigid, because the field itself changes the charge at the contact. The theorem below includes this response.

## Setting and assumptions

Let \(\bar u(z)\) be the macroscopic average of the electron potential energy: averaged over the contact plane, then over one period along \(z\). In the semiconductor, the local band edge is defined by

\[
E_C(z)=\bar u(z)+(E_C-\bar u)_{\rm bulk},
\]

where the last term comes from a separate bulk calculation. The assumptions are these.

1. The metal is thick enough for its interior to be field-free and bulk-like, with one Fermi level.
2. The semiconductor is nonpolar, with inversion symmetry and a linear dielectric response. It has no dopants or charged defects, and both barriers lie well inside the gap, so free carriers are negligible.
3. Metal states that leak into the gap die out before the interior region where \(\bar u\) is fitted. The two contacts then influence each other through the interior field alone.
4. The charge at each contact responds smoothly to a small field.

For a single contact, let \(g\) be the slope of \(E_C\) in the direction away from the metal. Extend the interior line back to the nominal contact plane and call its height above \(E_F\) there \(X\). By assumptions 3 and 4, \(X\) is a smooth function of \(g\):

\[
X(g)=\Phi+\delta\,g+\gamma\,g^2+O(g^3).
\]

This defines the barrier \(\Phi=X(0)\) of the isolated contact at zero field and the response length \(\delta\). The coefficient \(\gamma\) measures the curvature of the response.

## Two lemmas

**Lemma 1.** In the interior of the semiconductor, \(E_C(z)\) is a straight line.

*Proof.* Without free charge, the averaged displacement obeys \(dD/dz=0\). Linear response gives \(D=\varepsilon_0\varepsilon F\), so \(F\) is constant. In a uniform field the charge density repeats from cell to cell, and the potential energy has the form

\[
u(z)=\alpha+sz+p(z),\qquad p(z+a)=p(z),
\]

where \(a\) is the period and the mean of \(p\) is absorbed in \(\alpha\). Averaging over one period centred at \(z\) gives

\[
\bar u(z)=\frac1a\int_{z-a/2}^{z+a/2}(\alpha+sz'+p(z'))\,dz'=\alpha+sz,
\]

since \(p\) averages to zero and \(\int z'dz'=\tfrac12[(z+\tfrac a2)^2-(z-\tfrac a2)^2]=az\). Adding the constant bulk term leaves a straight line. ∎

If the potential is known at atomic planes of two alternating kinds, \(u_j=\alpha+sz_j+(-1)^j\eta\), the corresponding average is

\[
\frac{u_{j-1}+2u_j+u_{j+1}}4=\alpha+sz_j+(-1)^j\eta\,\frac{-1+2-1}{4}=\alpha+sz_j .
\]

**Lemma 2.** In the cell with both contacts, the extrapolated edges are

\[
X_A=\Phi_A+\delta_As+\gamma_As^2+O(s^3),\qquad
X_B=\Phi_B-\delta_Bs+\gamma_Bs^2+O(s^3).
\]

*Proof.* Both heights are measured from the same \(E_F\), because the field-free metal interior on the far side of A is the same slab as the one beyond B. Going away from the metal at A means going along \(+z\), so \(g=s\). At B it means going along \(-z\), so \(g=-s\). Inserting these values in \(X(g)\) gives the two lines. ∎

## The theorem

**Theorem.** Under assumptions 1 to 4, the slope of the band edges satisfies

\[
s\,(L+\delta_A+\delta_B)=\Phi_B-\Phi_A+(\gamma_B-\gamma_A)s^2+O(s^3).
\]

To first order in the field,

\[
F=\frac se=\frac{\Phi_B-\Phi_A}{e\,(L+\delta_A+\delta_B)} .
\]

*Proof.* By Lemma 1, \(X_A\) and \(X_B\) are the values of one straight line at \(z=0\) and \(z=L\). Hence \(X_B-X_A=sL\). Lemma 2 gives for the same difference

\[
X_B-X_A=\Phi_B-\Phi_A-(\delta_A+\delta_B)s+(\gamma_B-\gamma_A)s^2+O(s^3).
\]

Equating the two and moving the term linear in \(s\) to the left gives the statement. ∎

**Remark (what is no check).** The relation \(X_B-X_A=sL\) holds for any straight line. Finding it fulfilled says nothing about whether \(X_A\) and \(X_B\) are the zero-field barriers.

**Remark (choice of plane).** Move the nominal plane of A by \(d\) into the semiconductor. The line is then read at \(z=d\), so \(X_A\) grows by \(sd\) and \(\delta_A\) by \(d\), while \(L\) shrinks by \(d\). The sum \(L+\delta_A+\delta_B\) and the barrier \(\Phi_A\) stay the same. The barriers therefore do not depend on where an interface is said to lie.

**Remark (gap errors).** Suppose a better bulk calculation shifts \(E_C-\bar u\) by a constant and leaves the density unchanged. Both electron barriers shift equally, and the field stays the same. The barriers themselves do inherit the correction.

## Recovering both barriers

**Corollary.** Let two cells differ in thickness alone, with slopes \(s_1\neq s_2\). Define

\[
\delta_A'=\frac{X_{A1}-X_{A2}}{s_1-s_2},\qquad
\delta_B'=-\frac{X_{B1}-X_{B2}}{s_1-s_2},
\]

\[
\Phi_A'=X_{A1}-s_1\delta_A',\qquad \Phi_B'=X_{B1}+s_1\delta_B'.
\]

Then, apart from terms of third order in the slopes, \(\Phi_A'=\Phi_A-\gamma_As_1s_2\) and \(\Phi_B'=\Phi_B-\gamma_Bs_1s_2\).

*Proof.* For A, Lemma 2 and \(s_1^2-s_2^2=(s_1-s_2)(s_1+s_2)\) give \(\delta_A'=\delta_A+\gamma_A(s_1+s_2)\). Therefore

\[
\Phi_A'=\Phi_A+\delta_As_1+\gamma_As_1^2-s_1\delta_A-\gamma_As_1(s_1+s_2)=\Phi_A-\gamma_As_1s_2 .
\]

For B, the same steps give \(\delta_B'=\delta_B-\gamma_B(s_1+s_2)\) and

\[
\Phi_B'=\Phi_B-\delta_Bs_1+\gamma_Bs_1^2+s_1\delta_B-\gamma_Bs_1(s_1+s_2)=\Phi_B-\gamma_Bs_1s_2 .\ ∎
\]

There are thus two linear extrapolations: in position to the contact plane, then in field to zero. The second amplifies errors of the data. Collecting terms,

\[
\Phi_A'=\frac{s_1X_{A2}-s_2X_{A1}}{s_1-s_2},\qquad
\frac{s_1}{s_1-s_2}\simeq\frac{L_2+\delta_A+\delta_B}{L_2-L_1},
\]

where the second relation uses the first-order theorem. Long response lengths call for widely different thicknesses.

## Limits, and the role of the permittivity

For \(L\gg\delta_A+\delta_B\), the theorem reduces to the rigid result, and

\[
X_A-\Phi_A\simeq\frac{\delta_A(\Phi_B-\Phi_A)}{L}.
\]

The error of reading the barrier from one cell falls only as \(1/L\). In the opposite limit, \(L\ll\delta_A+\delta_B\), with the slab still thick enough for assumption 3, both edges approach one value:

\[
X_A\simeq X_B\simeq\Phi_A+\frac{\delta_A(\Phi_B-\Phi_A)}{\delta_A+\delta_B}
=\frac{\delta_B\Phi_A+\delta_A\Phi_B}{\delta_A+\delta_B}.
\]

The band edge then changes little across the slab although the barriers differ. If \(\Phi_A=\Phi_B\), the slope vanishes and one cell gives the barrier directly, but it cannot give \(\delta\).

A classical contact shows where \(\delta\) comes from. Let the metal have screening length \(\lambda\) and permittivity \(\varepsilon_m\). Between it and the semiconductor lies a layer of thickness \(w\) and permittivity \(\varepsilon_c\), and the nominal plane is a distance \(p\) from the metal surface. Consider the changes caused by a slope \(s\) in the semiconductor. Continuity of the displacement makes the slope \(\varepsilon s/\varepsilon_c\) in the layer and \(\varepsilon s/\varepsilon_m\) at the metal surface. Inside the metal the change decays as \(e^{-x/\lambda}\) with depth \(x\), so its surface value is \(\lambda\) times the surface slope. At the far side of the layer the change is

\[
\Delta u=\varepsilon s\left(\frac{\lambda}{\varepsilon_m}+\frac{w}{\varepsilon_c}\right).
\]

Going back along the semiconductor's line from there to the nominal plane subtracts \(s(w-p)\). Hence

\[
\delta=\varepsilon\left(\frac{\lambda}{\varepsilon_m}+\frac{w}{\varepsilon_c}\right)-(w-p).
\]

To first order, at given barriers, the permittivity enters the field through \(\delta\) alone. A large \(\varepsilon\) moves the potential drop from the semiconductor to the contacts.

## Worked example: a model in the regime of SrTiO\(_3\)

SrTiO\(_3\)(001) consists of alternating TiO\(_2\) and SrO planes. A slab of whole cells has one end of each kind, so its two contacts differ even with the same metal on both sides. The example is a tight-binding model that shares this feature, with one orbital per plane and a self-consistent Hartree potential. Its planes do not represent TiO\(_2\) and SrO one by one, since both of these contain oxygen. The model has a lattice constant of 0.39 nm, a plane spacing \(h=0.195\) nm and a gap of 3.2 eV. Contact A joins the metal to a cation plane, whose level is empty, and contact B to an anion plane, whose level is filled. Nominal planes lie halfway between the last metal plane and the first semiconductor plane. The barriers are not inputs; they follow from the bare levels and the self-consistent charge at each contact.

Slabs with two equal ends have no average field, by mirror symmetry, and give each barrier separately. A weakly charged sheet at the centre of such a slab then produces equal slopes away from both contacts. For a small slope, the change of \(\bar u\) near a contact is \(s(z+\delta)\), which gives \(\delta\) without using any asymmetric cell.

**Frozen ions.** With a background permittivity of 4, the electrons of the model raise the total to 5.2. The symmetric slabs give

\[
\Phi_A=1.816\ \text{eV},\quad \Phi_B=1.170\ \text{eV},\quad \delta_A=0.271\ \text{nm},\quad \delta_B=0.290\ \text{nm}.
\]

For the asymmetric cell with \(L=3.12\) nm, the theorem predicts

\[
s=\frac{1.170-1.816}{3.12+0.271+0.290}\ \frac{\text{eV}}{\text{nm}}=-0.175\ \frac{\text{eV}}{\text{nm}},
\]

or \(-1.75\) MV/cm. The self-consistent cell has \(-1.755\) MV/cm, while rigid contacts would give \(-2.07\) MV/cm.

The recovery uses this cell and the one with \(L=4.68\) nm:

| \(L\) (nm) | \(s\) (eV/nm) | \(X_A\) (eV) | \(X_B\) (eV) |
|---|---|---|---|
| 3.12 | −0.1755 | 1.768 | 1.221 |
| 4.68 | −0.1232 | 1.782 | 1.206 |

From the rounded entries, \(\delta_A'=(-0.014)/(-0.0523)=0.27\) nm and \(\delta_B'=-0.015/(-0.0523)=0.29\) nm. The unrounded data give 0.265 and 0.289 nm, and with these

\[
\Phi_A'=1.768+0.1755\times0.265=1.815\ \text{eV},
\]
\[
\Phi_B'=1.221-0.1755\times0.289=1.170\ \text{eV}.
\]

Both agree with the symmetric slabs to about 1 meV. The model uses an electronic smearing of 0.06 eV. Halving it moves the barriers by 1 to 2 meV and the slope by about 0.5%, so the last digits belong to this setting, while the agreement is unchanged. The raw values \(X_A\) and \(X_B\) of the thinner cell are wrong by about 50 meV, in opposite directions. The two cells also predict the field at \(L=6.24\) nm as \(-0.949\) MV/cm, which is the value found there.

**Soft lattice.** A background of 30 stands in for ions that relax. The gap and the bare cation level are held fixed, so the bare anion level is readjusted. The barriers change too, to 1.861 and 0.820 eV, so each case must be compared with its own symmetric slabs. The large drop at contact B comes from the higher permittivity, not from the readjusted level. The response lengths grow to about 2.3 and 2.5 nm. The sheet gives 2.32 and 2.49 nm, but its charge of 0.03 electrons per cell produces a slope of 0.057 eV/nm, so these two values contain some curvature. At \(L=3.12\) nm the extrapolated edges are 1.572 and 1.152 eV, each about 0.3 eV from its barrier. The extrapolation to zero field returns 1.845 and 0.828 eV, with errors of 16 and 8 meV.

For contact A, the error has the size expected from second order. To that order, the change of \(X_A\) divided by the slope \(g\) is \(\delta_A+\gamma_Ag\). This is 2.320 nm for the sheet, where \(g=0.057\) eV/nm, and \(0.289/0.1347=2.146\) nm for the cell with \(L=3.12\) nm, where \(g=-0.1347\) eV/nm. Hence

\[
\gamma_A\simeq\frac{2.320-2.146}{0.057+0.1347}\simeq0.91\ \text{nm}^2/\text{eV},\qquad
\delta_A\simeq2.320-0.057\times0.91\simeq2.27\ \text{nm}.
\]

With \(s_2=-0.1116\) eV/nm, the corollary predicts an error \(-\gamma_As_1s_2\simeq-0.014\) eV in \(\Phi_A'\), against \(-0.016\) eV found. It also predicts \(\delta_A'\simeq2.27-0.91\times0.246\simeq2.05\) nm, against 2.02 nm found. The difference between the sheet's 2.32 nm and the 2.02 nm from two thicknesses is thus mainly curvature of the contact response. For contact B the second-order term is small, and higher orders make up most of the 8 meV error.

**Comparison with the classical contact.** With \(w=h\) and \(p=h/2\), the classical formula makes \((\delta+h/2)/\varepsilon\) independent of \(\varepsilon\). For contact A this ratio is \((0.271+0.0975)/5.20=0.071\) nm with frozen ions and \((2.27+0.0975)/31.2=0.076\) nm with the soft lattice. The near proportionality to \(\varepsilon\) is confirmed, but the size is not. The layer alone, with the model's \(\varepsilon_c=2\), would give \(w/\varepsilon_c=0.0975\) nm. The classical formula therefore serves here for the trend with \(\varepsilon\), not for the value of \(\delta\).

## When the result fails

**Free carriers.** If a band edge reaches the Fermi level, charge flows into the semiconductor and \(E_C\) bends. In the frozen-ion example the smallest barrier for electrons or holes is 1.17 eV. At 300 K, with the free-electron mass, the carrier density at that barrier is below 1 cm\(^{-3}\), which is negligible.

**Thin slabs.** Gap states must have decayed where the line is fitted. Here their density at the Fermi level is about \(2\times10^{-5}\) of that in the metal at the first fitted plane of either contact, and about \(10^{-4}\) one plane nearer the metal, which also enters the average. For \(L\) of a few planes no interior exists, and \(X_A\) and \(X_B\) lose their meaning.

**Interband tunnelling.** In a uniform field, valence and conduction states of equal energy are separated by \(E_{\rm gap}/|s|\). This is 18 nm for the 3.12 nm slab, so they do not meet inside it. In general \(|s|L=|X_B-X_A|\) is smaller than the gap when both edges lie between zero and \(E_{\rm gap}\) above \(E_F\).

**Very large permittivity.** With a background of 300, the symmetric slabs give 1.869 and 0.767 eV. The asymmetric cell with \(L=6.24\) nm shows edges of 1.423 and 1.291 eV. They differ by only 12% of the true barrier difference. To first order this share equals \(L/(L+\delta_A+\delta_B)\), so

\[
\delta_A+\delta_B\simeq6.24\left(\frac1{0.120}-1\right)\text{nm}\simeq46\ \text{nm}.
\]

This first-order estimate contains some curvature of the response; the zero-field response lengths are about 23 and 25 nm. A single cell would need a thickness of more than 400 nm to show 90% of the difference. Under these conditions, symmetric slabs are the practical route to the barriers, provided that both terminations can be built as neutral slabs.

## Model and real contacts

The lattice constant, the gap and the value 300 are close to rough room-temperature figures for SrTiO\(_3\). The hopping energies, the metal and the contact layer are generic, so the barriers belong to the model and are not predictions for a particular metal on SrTiO\(_3\). The model omits exchange and correlation, the real orbitals, and the decrease of the lattice permittivity in strong fields. Real films also contain charged defects, which break assumption 2. A uniform density \(N\) of ionized donors gives \(d^2E_C/dz^2=e^2N/(\varepsilon_0\varepsilon)\). With the ends held fixed, the edge at mid-slab lies below the straight line by

\[
\frac{e^2NL^2}{8\varepsilon_0\varepsilon}.
\]

For \(N=10^{18}\) cm\(^{-3}\) this is about 17 meV at \(L=6.24\) nm and \(\varepsilon=5.2\), and about 75 meV in a 100 nm film with \(\varepsilon=300\). In the second case the ends do not stay fixed. The donors change the slope at each contact by \(e^2NL/(2\varepsilon_0\varepsilon)\simeq0.003\) eV/nm, falling away from the metal, and this lowers each end by \(\delta\) times as much. With \(\delta\simeq23\) nm, half the sum found above for this permittivity, the whole edge sinks by about another 70 meV. Electrons emitted over contact A, from which the edge falls away, also meet a barrier lowered by their image charge. The classical estimate at the frozen-ion field of 1.755 MV/cm and \(\varepsilon=5.2\) is 0.22 eV; with relaxed ions the field is weaker and the lowering smaller. Its barrier top lies \(0.22/(2\times0.1755)\simeq0.6\) nm from the metal, about three planes, so the estimate is rough. An emission barrier measured in a device can therefore differ from the zero-field \(\Phi_A\) by much more than the error of the extrapolation. The remaining fields and edges are listed in the numerical output.

## Table of computed values

```
lattice constant 0.39 nm, plane spacing 0.195 nm, gap 3.2 eV
hopping: insulator 0.8, metal 1.5, contact 0.7 eV
bare cation level 1.2 eV, metal half-width in plane 3.0 eV
metal planes 12, smearing 0.06 eV, contact permittivity 2.0
[frozen ions] background permittivity 4, total 5.20
 symmetric cells: Phi_A 1.816 eV, Phi_B 1.170 eV
 charged sheet: delta_A 0.271 nm, delta_B 0.290 nm
 L 3.12 nm: field -1.755 MV/cm, predicted -1.754, rigid -2.069 MV/cm
   extrapolated edges X_A 1.768 eV, X_B 1.221 eV
 L 4.68 nm: field -1.232 MV/cm, predicted -1.232, rigid -1.379 MV/cm
   extrapolated edges X_A 1.782 eV, X_B 1.206 eV
 L 6.24 nm: field -0.949 MV/cm, predicted -0.949, rigid -1.034 MV/cm
   extrapolated edges X_A 1.790 eV, X_B 1.198 eV
 two thicknesses: delta_A 0.265 nm, delta_B 0.289 nm
 recovered: Phi_A 1.815 eV, Phi_B 1.170 eV
 third thickness from first two: -0.949 MV/cm
[soft lattice] background permittivity 30, total 31.20
 symmetric cells: Phi_A 1.861 eV, Phi_B 0.820 eV
 charged sheet: delta_A 2.320 nm, delta_B 2.492 nm
 L 3.12 nm: field -1.347 MV/cm, predicted -1.312, rigid -3.336 MV/cm
   extrapolated edges X_A 1.572 eV, X_B 1.152 eV
 L 4.68 nm: field -1.116 MV/cm, predicted -1.097, rigid -2.224 MV/cm
   extrapolated edges X_A 1.619 eV, X_B 1.097 eV
 L 6.24 nm: field -0.954 MV/cm, predicted -0.942, rigid -1.668 MV/cm
   extrapolated edges X_A 1.653 eV, X_B 1.057 eV
 two thicknesses: delta_A 2.021 nm, delta_B 2.404 nm
 recovered: Phi_A 1.845 eV, Phi_B 0.828 eV
 third thickness from first two: -0.953 MV/cm
mean potential energy in metal interior 0.02 meV
[background 300] Phi_A 1.869 eV, Phi_B 0.767 eV (symmetric cells)
 L 6.24 nm: X_A 1.423 eV, X_B 1.291 eV
share of barrier difference seen at L = 6.24 nm:
 frozen 0.917, soft 0.572, background 300 0.120
gap-state density at first fitted plane / metal: 2.1e-05
smallest electron or hole barrier 1.170 eV
carriers at 300 K (free-electron mass) 5.6e-01 cm^-3
their screening length 3.7e+09 nm
image-force lowering at 1.755 MV/cm: 0.221 eV
interband tunnelling distance gap/(eF) 18.2 nm
```
